# Slow 1/L convergence of the electron contact density in partial-wave CI: a program that tests the result

```python
# Result under test (two-electron atom, singlet S ground state, atomic units):
# a CI holding all partial waves l <= L, with complete radial sets, obeys
#   D_L - D -> <r1 delta(r12)> / (L+1)             D = <delta(r12)>
#   E_L - E -> (pi/2) <r1^3 delta(r12)> / (L+1)^3  E = energy
# Reference: correlated function with explicit r12 (perimetric coordinates).
# CI: channel functions of R = r1+r2 and t = r</r>, times Legendre P_l.
import numpy as np
from math import lgamma, exp, pi, ceil
from scipy.linalg import eigh, cho_factor, cho_solve
from scipy.special import (roots_laguerre, eval_genlaguerre, eval_jacobi,
                           eval_legendre)

CHARGE = 2.0
ALPHA = 2.0      # both bases carry the factor exp(-ALPHA*(r1+r2))
LMAX = 20


def laguerre_table(nmax, order, y):
    """Laguerre polynomials 0..nmax and their derivatives."""
    val = np.array([eval_genlaguerre(n, order, y) for n in range(nmax + 1)])
    der = np.zeros_like(val)
    for n in range(1, nmax + 1):
        der[n] = -eval_genlaguerre(n - 1, order + 1, y)
    return val, der


class CorrelatedAtom:
    """Variational ground state with r12 among the coordinates."""

    def __init__(self, omega):
        self.omega = omega
        self.terms = [(a, b, c) for a in range(omega + 1)
                      for b in range(a, omega + 1 - a)
                      for c in range(omega + 1 - a - b)]
        # grid in r12, v = (r1-r2)/r12 and z = r1+r2-r12: all integrands
        # below, also those with 1/r12^2, are polynomials in these three
        q, wq = roots_laguerre(omega + 4)
        g, wg = np.polynomial.legendre.leggauss(omega + 4)
        r12, v, z = [s.ravel() for s in np.meshgrid(
            q / (2 * ALPHA), g, q / (2 * ALPHA), indexing="ij")]
        x, y = r12 * (1 - v), r12 * (1 + v)
        r1, r2 = (y + z) / 2, (x + z) / 2
        weight = np.einsum("i,j,k->ijk", wq, wg, wq).ravel()
        weight = weight / (4 * ALPHA**2) * r12 / 2 * 8 * pi**2 * r1 * r2 * r12
        vx, dx = laguerre_table(omega, 0, ALPHA * x)
        vy, dy = laguerre_table(omega, 0, ALPHA * y)
        vz, dz = laguerre_table(omega, 0, 2 * ALPHA * z)
        dx, dy, dz = dx - vx / 2, dy - vy / 2, dz - vz / 2

        def build(fx, fy, fz):
            return np.array([(fx[a] * fy[b] + fx[b] * fy[a]) * fz[c]
                             for a, b, c in self.terms])

        f = build(vx, vy, vz)
        fx = ALPHA * build(dx, vy, vz)
        fy = ALPHA * build(vx, dy, vz)
        fz = 2 * ALPHA * build(vx, vy, dz)
        f1, f2, f12 = -fx + fy + fz, fx - fy + fz, fx + fy - fz
        cos1 = (r1**2 + r12**2 - r2**2) / (2 * r1 * r12)
        cos2 = (r2**2 + r12**2 - r1**2) / (2 * r2 * r12)
        potential = -CHARGE / r1 - CHARGE / r2 + 1 / r12
        overlap = (f * weight) @ f.T
        cross = (f1 * (weight * cos1) + f2 * (weight * cos2)) @ f12.T
        ham = 0.5 * ((f1 * weight) @ f1.T + (f2 * weight) @ f2.T
                     + 2 * (f12 * weight) @ f12.T + cross + cross.T)
        ham += (f * (weight * potential)) @ f.T
        ham, overlap = (ham + ham.T) / 2, (overlap + overlap.T) / 2
        e, c = eigh(ham, overlap, subset_by_index=[0, 0])
        self.energy, self.coef = e[0], c[:, 0]
        # <delta(r12)> from the integral identity over all space
        psi, p1, p2, p12 = [self.coef @ h for h in (f, f1, f2, f12)]
        grad2 = (p1**2 + p2**2 + 2 * p12**2
                 + 2 * p12 * (cos1 * p1 + cos2 * p2))
        self.delta = np.sum(weight / r12 * (
            2 * (self.energy - potential) * psi**2 - grad2)) / (4 * pi)
        self.r = q / (4 * ALPHA)           # nodes for integrals over r
        self.wr = wq / (4 * ALPHA)         # exp(-4*ALPHA*r) is in the weight
        self.contact = self.amplitude(self.r, 0 * self.r)

    def amplitude(self, r, r12):
        """psi at r1 = r2 = r, without the factor exp(-2*ALPHA*r)."""
        vx, _ = laguerre_table(self.omega, 0, ALPHA * r12)
        vz, _ = laguerre_table(self.omega, 0, 2 * ALPHA * (2 * r - r12))
        total = np.zeros_like(r)
        for c, (i, j, k) in zip(self.coef, self.terms):
            total = total + 2 * c * vx[i] * vx[j] * vz[k]
        return total

    def moment(self, p):
        """<r1^p delta(r12)> from the values at r12 = 0"""
        return 4 * pi * np.sum(self.wr * self.r**(p + 2) * self.contact**2)

    def cusp_slope(self):
        h = 1e-4
        slope = (self.amplitude(self.r, 0 * self.r + h)
                 - self.amplitude(self.r, 0 * self.r - h)) / (2 * h)
        w = self.wr * self.r**2
        return np.sum(w * self.contact * slope) / np.sum(w * self.contact**2)


def partial_wave_ci(n_sum, n_ratio, l_values, shift):
    """Energies and <delta(r12)> of the CI cut at each L in l_values, and
    <delta(r12)> of the last CI state when its waves above l are dropped."""
    lmax = max(l_values)
    y, wy = roots_laguerre(n_sum + 6)
    R, wR = y / (2 * ALPHA), wy / (2 * ALPHA)
    phi, dphi = laguerre_table(n_sum - 1, 5, y)
    norm = np.array([exp(0.5 * (lgamma(j + 1) - lgamma(j + 6)))
                     for j in range(n_sum)])[:, None] * (2 * ALPHA)**3
    dphi = 2 * ALPHA * (dphi - phi / 2) * norm
    phi = phi * norm
    x_dd = (dphi * wR * R**5) @ dphi.T
    x_d = (dphi * wR * R**4) @ phi.T
    x_1 = (phi * wR * R**4) @ phi.T
    x_2 = (phi * wR * R**3) @ phi.T
    g, wg = np.polynomial.legendre.leggauss(70)
    t = (g + 1) / 2
    w = wg / 2 * t**2 / (1 + t)**6
    # angular coupling of 1/r12 between channels, as a function of t
    c, wc = np.polynomial.legendre.leggauss(2 * lmax + 10)
    ang = np.array([np.sqrt(2 * l + 1) * eval_legendre(l, c)
                    for l in range(lmax + 1)])
    kernel = sum(np.outer(eval_legendre(k, c), t**k)
                 for k in range(2 * lmax + 1))
    nb = n_sum * n_ratio
    ham = np.zeros(((lmax + 1) * nb, (lmax + 1) * nb))
    funcs, edges = [], []
    for l in range(lmax + 1):
        pol = np.array([eval_jacobi(i, 0, 2 * l + 2, 2 * t - 1)
                        for i in range(n_ratio)])
        dpol = np.zeros_like(pol)
        for i in range(1, n_ratio):
            dpol[i] = (i + 2 * l + 3) * eval_jacobi(i - 1, 1, 2 * l + 3,
                                                    2 * t - 1)
        f = t**l * pol
        df = t**l * dpol + l * t**l / t * pol
        trans = np.linalg.inv(np.linalg.cholesky((f * w) @ f.T))
        f, df = trans @ f, trans @ df
        funcs.append(f)
        edges.append(trans @ np.ones(n_ratio))      # values at t = 1
        mixed = np.kron(x_d, (f * w * (1 - t**2)) @ df.T)
        radial = (df * w * (1 + t)**2 * (1 + t**2)) @ df.T
        centrif = (f * w * (1 + t)**2 * (1 + 1 / t**2)) @ f.T
        nuclear = (f * w * (1 + t)**2 / t) @ f.T
        block = np.kron(x_dd, np.eye(n_ratio)) + 0.5 * (mixed + mixed.T)
        block += 0.5 * np.kron(x_2, radial + l * (l + 1) * centrif)
        block -= CHARGE * np.kron(x_1, nuclear)
        ham[l*nb:(l+1)*nb, l*nb:(l+1)*nb] = block
        for m in range(l + 1):
            coupling = 0.5 * (wc * ang[l] * ang[m]) @ kernel
            rep = np.kron(x_1, (f * w * (1 + t) * coupling) @ funcs[m].T)
            ham[l*nb:(l+1)*nb, m*nb:(m+1)*nb] += rep
            if m < l:
                ham[m*nb:(m+1)*nb, l*nb:(l+1)*nb] += rep.T
    energies, contacts = [], []
    for L in l_values:
        size = (L + 1) * nb
        h = ham[:size, :size]
        factor = cho_factor(h - shift * np.eye(size))
        vec = np.zeros(size)
        vec[0] = 1.0
        for _ in range(9):                          # inverse iteration
            vec = cho_solve(factor, vec)
            vec /= np.linalg.norm(vec)
        energies.append(vec @ h @ vec)
        cf = vec.reshape(L + 1, n_sum, n_ratio)
        waves = np.array([np.sqrt(2 * l + 1) * (cf[l] @ edges[l]) @ phi
                          for l in range(L + 1)])
        cut = np.cumsum(waves, axis=0)**2 @ (wR * R**2) / (64 * pi)
        contacts.append(cut[-1])
    return np.array(energies), np.array(contacts), cut


# --- partial waves of r12: closed form against quadrature
g, wg = np.polynomial.legendre.leggauss(400)
ra, rb = 0.7, 1.0
for l in (0, 1, 3, 6):
    direct = (2 * l + 1) / 2 * np.sum(
        wg * np.sqrt(ra**2 + rb**2 - 2 * ra * rb * g) * eval_legendre(l, g))
    lam, d = l + 0.5, np.log(rb / ra)
    closed = (-np.sqrt(ra * rb) * np.exp(-lam * d)
              * (np.cosh(d) + lam * np.sinh(d)) / (lam**2 - 1))
    assert abs(direct - closed) < 1e-10
u = g + 1                                  # u = r12/r at r1 = r2 = r
partial_sum = 0.0
for l in range(11):
    partial_sum += (2 * l + 1) / 2 * np.sum(
        wg * u * u * eval_legendre(l, 1 - u**2 / 2))
    assert abs(partial_sum - 1 / (2 * l + 1) - 1 / (2 * l + 3)) < 1e-10

# --- reference state, and the same in a smaller basis
small_atom = CorrelatedAtom(12)
small_E, small_D = small_atom.energy, small_atom.delta
del small_atom
atom = CorrelatedAtom(15)
E, D = atom.energy, atom.delta
coef_D = atom.moment(1)
coef_E = pi / 2 * atom.moment(3)
cusp = atom.cusp_slope()
assert abs(cusp - 0.5) < 5e-3
assert abs(small_E - E) < 1e-6
assert abs(small_D - D) < 2e-5
# the pointwise value converges slowly; it only feeds the coefficients
assert abs(atom.moment(0) - D) < 5e-4

# --- partial-wave CI, and its radial convergence
Ls = np.arange(LMAX + 1)
EL, DL, D_cut = partial_wave_ci(15, 8, list(Ls), E - 1e-3)
E_small, D_small, _ = partial_wave_ci(13, 7, [LMAX], E - 1e-3)
change_E, change_D = E_small[0] - EL[-1], D_small[0] - DL[-1]
err_E, err_D = EL - E, DL - D
assert np.all(err_E > 0) and np.all(np.diff(EL) < 0)
assert np.all(err_D > 0) and np.all(np.diff(DL) < 0)
# radial remainder must be small beside the angular error at L = 20
assert abs(change_E) < 0.05 * err_E[-1]
assert abs(change_D) < 0.02 * err_D[-1]

# --- fits with free limits against reference limits and coefficients
n = Ls + 1.0


def fit_tail(values, powers):
    """Least squares: limit + sum of c_p/(L+1)^p, for L = 6..20."""
    x = n[6] / n[6:]
    design = np.array([x**p for p in (0,) + powers]).T
    sol = np.linalg.lstsq(design, values[6:], rcond=None)[0]
    return sol[0], sol[1] * n[6]**powers[0]


lim_D, fit_D = fit_tail(DL, (1, 2, 3))
lim_E, fit_E = fit_tail(EL, (3, 4, 5))
assert abs(lim_D - D) < 5e-5
assert abs(lim_E - E) < 2e-7
assert abs(fit_D / coef_D - 1) < 0.02
assert abs(fit_E / coef_E - 1) < 0.02


def exponent(err, la, lb):
    return -np.log(err[lb] / err[la]) / np.log(n[lb] / n[la])


pow_D, pow_E = exponent(err_D, 10, 20), exponent(err_E, 10, 20)
assert abs(pow_D - 1) < 0.1 and abs(pow_E - 3) < 0.1

# --- relaxation: the L = 20 state cut to l <= L against the CI at that L.
# Low L keeps the cut state close to the cut exact state; the tolerance
# separates the exponent 2 from 1 and 3.
relax = D_cut - DL
assert np.all(relax[4:11] > 0)
pow_relax = exponent(relax, 4, 8)
assert abs(pow_relax - 2) < 0.5

# --- two-point removal of the 1/(L+1) term
extrap = n[10] * DL[10] - n[9] * DL[9]
assert abs(extrap - D) < 0.2 * err_D[10]

mean_r = coef_D / D
L_one = ceil(100 * mean_r) - 1
print("Helium ground state, hartree atomic units")
print(f"correlated basis functions: {len(atom.terms)}")
print(f"reference E = {E:.8f} hartree")
print(f"reference D (integral identity) = {D:.6f} bohr^-3")
print(f"D from the point r12=0 = {atom.moment(0):.6f} bohr^-3")
print(f"smaller reference basis: dE = {small_E - E:.1e} hartree")
print(f"smaller reference basis: dD = {small_D - D:.1e} bohr^-3")
print(f"mean cusp slope = {cusp:.5f} bohr^-1")
print(f"predicted coefficient of D = {coef_D:.5f} bohr^-3")
print(f"fitted coefficient of D = {fit_D:.5f} bohr^-3")
print(f"fitted limit of D_L = {lim_D:.6f} bohr^-3")
print(f"<r1^3 delta> = {atom.moment(3):.6f} (atomic units)")
print(f"predicted coefficient of E = {coef_E:.5f} hartree")
print(f"fitted coefficient of E = {fit_E:.5f} hartree")
print(f"fitted limit of E_L = {lim_E:.8f} hartree")
print(f"radial functions per l: {15 * 8}, smaller set {13 * 7}")
print(f"smaller radial set, L=20: dE = {change_E:.1e} hartree")
print(f"smaller radial set, L=20: dD = {change_D:.1e} bohr^-3")
print("L, E_L (hartree), E_L-E (hartree)")
shown = (0, 1, 2, 3, 5, 10, 15, 20)
for L in shown:
    print(f"{L:2d} {EL[L]:.8f} {err_E[L]:.3e}")
print("L, D_L (bohr^-3), D_L-D (bohr^-3), relative error (%)")
for L in shown:
    print(f"{L:2d} {DL[L]:.6f} {err_D[L]:.6f} {100 * err_D[L] / D:.2f}")
print("L, D of L=20 state cut to l<=L, its excess over D_L (bohr^-3)")
for L in (4, 6, 8):
    print(f"{L:2d} {D_cut[L]:.6f} {relax[L]:.6f}")
print(f"leading law at L=20: D error {coef_D / 21:.6f} bohr^-3")
print(f"leading law at L=20: E error {coef_E / 21**3:.3e} hartree")
print(f"local exponent of D error, L=10 to 20: {pow_D:.3f}")
print(f"local exponent of E error, L=10 to 20: {pow_E:.3f}")
print(f"local exponent of relaxation in D, L=4 to 8: {pow_relax:.3f}")
print(f"mean meeting distance <r1 delta>/<delta> = {mean_r:.4f} bohr")
print(f"L for 1 % error of D by the leading law: {L_one}")
print(f"E error at that L: {coef_E / (L_one + 1)**3:.2e} hartree")
print(f"two-point extrapolated D from L=9,10: {extrap:.6f} bohr^-3")
print(f"its error: {extrap - D:.6f} bohr^-3")
print("all tests passed")
```

Printed output:

```
Helium ground state, hartree atomic units
correlated basis functions: 444
reference E = -2.90372437 hartree
reference D (integral identity) = 0.106345 bohr^-3
D from the point r12=0 = 0.106361 bohr^-3
smaller reference basis: dE = 1.9e-08 hartree
smaller reference basis: dD = 6.8e-08 bohr^-3
mean cusp slope = 0.49816 bohr^-1
predicted coefficient of D = 0.04284 bohr^-3
fitted coefficient of D = 0.04283 bohr^-3
fitted limit of D_L = 0.106345 bohr^-3
<r1^3 delta> = 0.015751 (atomic units)
predicted coefficient of E = 0.02474 hartree
fitted coefficient of E = 0.02475 hartree
fitted limit of E_L = -2.90372437 hartree
radial functions per l: 120, smaller set 91
smaller radial set, L=20: dE = 6.6e-08 hartree
smaller radial set, L=20: dD = -7.3e-08 bohr^-3
L, E_L (hartree), E_L-E (hartree)
 0 -2.87902876 2.470e-02
 1 -2.90051624 3.208e-03
 2 -2.90276685 9.575e-04
 3 -2.90332108 4.033e-04
 5 -2.90360571 1.187e-04
10 -2.90370535 1.903e-05
15 -2.90371823 6.144e-06
20 -2.90372166 2.707e-06
L, D_L (bohr^-3), D_L-D (bohr^-3), relative error (%)
 0 0.155764 0.049418 46.47
 1 0.128451 0.022105 20.79
 2 0.120846 0.014500 13.64
 3 0.117160 0.010814 10.17
 5 0.113524 0.007178 6.75
10 0.110249 0.003904 3.67
15 0.109027 0.002681 2.52
20 0.108387 0.002042 1.92
L, D of L=20 state cut to l<=L, its excess over D_L (bohr^-3)
 4 0.115160 0.000187
 6 0.112586 0.000094
 8 0.111175 0.000055
leading law at L=20: D error 0.002040 bohr^-3
leading law at L=20: E error 2.672e-06 hartree
local exponent of D error, L=10 to 20: 1.002
local exponent of E error, L=10 to 20: 3.015
local exponent of relaxation in D, L=4 to 8: 2.082
mean meeting distance <r1 delta>/<delta> = 0.4028 bohr
L for 1 % error of D by the leading law: 40
E error at that L: 3.59e-07 hartree
two-point extrapolated D from L=9,10: 0.106331 bohr^-3
its error: -0.000014 bohr^-3
all tests passed
```
